Perfect absorption by an excitonic monolayer in front of a mirror

**Problem**

A flat semiconductor monolayer has one bright exciton at energy E0 = 1.65 eV. Standing alone in vacuum, it has a radiative linewidth g_r = 1.5 meV. It is now placed in front of a lossless mirror, at the nearest antinode of the standing wave formed by light at normal incidence. What nonradiative linewidth g_n must the exciton have for the resonant light to be completely absorbed?

Both linewidths are full widths at half maximum, in energy. The light is weak enough for linear response, the sheet is much thinner than the wavelength, and all excitons have the same energy. The mirror reflects the electric field with the factor −1. Absorption means the fraction of the incident power that is missing from the coherent outgoing light.

**A tempting solution**

Start with the sheet alone. Let F be the electric field at the sheet, with time factor exp(−iωt), and let E = ħω be the photon energy. The exciton polarization per area P obeys a driven, damped equation,

iħ dP/dt = (E0 − i g_n/2) P − M² F.

Here M² is the squared transition dipole per area, and terms far from resonance are dropped. The amplitude decays at the rate g_n/(2ħ), so its square decays at g_n/ħ. For steady driving the left side is E P, hence

P = M² F / (E0 − E − i g_n/2).

The sheet current is J = −iωP. Multiply the sheet conductivity J/F by the vacuum impedance Z0 to obtain a dimensionless admittance s. With Δ = E − E0, and with numerator and denominator multiplied by 2i,

s = −iωZ0M² / (−Δ − i g_n/2) = 2ωZ0M² / (g_n − 2iΔ).

Write g_r = Z0ωM², with ω taken at resonance. Then

s = 2g_r / (g_n − 2iΔ).

The name g_r must still be justified. Put the sheet at z = 0 and send in a wave of unit amplitude from the left. The field is exp(ikz) + r exp(−ikz) on the left and t exp(ikz) on the right. Continuity of the electric field gives F = 1 + r = t. The magnetic field times Z0 is 1 − r just left of the sheet and t just right of it, and Ampère's law makes it drop by sF across the sheet:

(1 − r) − (1 + r) = s(1 + r), so r = −s/(2 + s).

Inserting s gives

r = −g_r / (g_r + g_n − 2iΔ),
t = 1 + r = (g_n − 2iΔ) / (g_r + g_n − 2iΔ).

Without nonradiative loss the denominator vanishes at Δ = −i g_r/2. The free amplitude then decays at g_r/(2ħ) and its square at g_r/ħ, so g_r is indeed the radiative linewidth of the freestanding sheet. The power that neither returns nor passes is

A_free = 1 − |r|² − |t|² = 2g_r g_n / [(g_r + g_n)² + 4Δ²],

because (g_r + g_n)² − g_r² − g_n² = 2g_r g_n. On resonance,

1/2 − A_free = (g_r − g_n)² / [2(g_r + g_n)²],

so the absorption is at most one half, reached at g_n = g_r.

Now comes the mirror. The freestanding sheet stops at one half because it can radiate in two directions. The mirror closes one of them and sends the light through the sheet again, so the absorption doubles:

A = 4g_r g_n / [(g_r + g_n)² + 4Δ²].   (suspect)

This equals 1 on resonance when g_n = g_r. The answer would be 1.5 meV, and it seems to agree with the rule that absorption is complete when radiative and nonradiative losses balance.

**Where it fails**

Test the suspect formula where the answer is known without it. Let g_n be much larger than g_r, so that on resonance s ≈ 2g_r/g_n is small and the sheet hardly disturbs the light. In front of the bare mirror the incident and reflected waves add at the antinode, and the field there is 2. The heat per area is (1/2)(s/Z0)|F|² and the incident power per area is 1/(2Z0). Their ratio is

A ≈ s · 2² = 8g_r/g_n.

The suspect formula gives 4g_r/g_n, which is too small by a factor of two. Everything up to A_free is sound, so the fault lies in the doubling.

The doubled formula is the right answer to a different question. Illuminate the freestanding sheet from both sides with equal waves of unit amplitude, in phase at the sheet. The outgoing amplitude on each side is

r + t = 1 + 2r = (g_n − g_r − 2iΔ) / (g_n + g_r − 2iΔ),

and the absorbed fraction of the total incident power, 1 − |1 + 2r|², is the suspect expression. At g_n = g_r and Δ = 0 nothing leaves on either side.

A mirror cannot supply that second beam. It returns what the sheet sends to it, and if nothing left the sheet on the right, nothing would come back. The field must therefore be found with the mirror in place. The balance rule survives, but the radiative width that enters it is the width in front of the mirror, not g_r.

**Right solution**

Let the mirror stand at z = d. Between sheet and mirror the field must vanish at z = d, so it has the form C sin k(d − z). Faraday's law, ∂F/∂z = iωμ0H, gives

Z0H = iC cos k(d − z),

where Z0k = ωμ0 has been used. At the sheet, C sin kd = 1 + r. Just behind the sheet the magnetic field times Z0 is therefore i(1 + r) cot kd. The jump condition becomes

(1 − r) − i(1 + r) cot kd = s(1 + r).

Collecting the terms with r,

r = (1 − s − i cot kd) / (1 + s + i cot kd).

The first antinode in front of the mirror is at kd = π/2, a quarter wavelength away. There cot kd = 0, and

r = (1 − s)/(1 + s),   F = 1 + r = 2/(1 + s).

No light passes the mirror, so A = 1 − |r|². Since |1 + s|² − |1 − s|² = 4 Re s,

A = 4 Re s / |1 + s|².

The heat in the sheet, Re s |F|², is the same expression, as energy conservation requires. Now insert s. Its real part is 2g_r g_n/(g_n² + 4Δ²), and

|1 + s|² = [(g_n + 2g_r)² + 4Δ²] / (g_n² + 4Δ²).

The common factor cancels:

A = 8g_r g_n / [(2g_r + g_n)² + 4Δ²].

For large g_n this tends to 8g_r/g_n on resonance, as the test above demands. To find where it reaches one, subtract it from one at Δ = 0:

1 − A = [(g_n + 2g_r)² − 8g_r g_n] / (g_n + 2g_r)²
= [(g_n − 2g_r) / (g_n + 2g_r)]².

The right side is a square. It vanishes if and only if

g_n = 2g_r.

Off resonance the denominator of A is larger, so A stays below one. The required nonradiative linewidth is 2 × 1.5 meV = 3 meV.

**Why the factor is two**

Set g_n = 0 and look for a free oscillation in front of the mirror, with no incoming wave. The condition 1 + s = 0 gives 2g_r − 2iΔ = 0, or Δ = −i g_r. The linewidth, −2 Im Δ, is 2g_r. The mirror has doubled the radiative width.

The reason is interference. For a given polarization, the freestanding sheet emits a wave of amplitude u to each side, with total power proportional to 2|u|². At the antinode the backward wave travels half a wavelength to the mirror and back and changes sign on reflection, so it returns in phase with the forward wave. One wave of amplitude 2u leaves, with power proportional to 4|u|². The same polarization loses energy twice as fast.

The waves can also be followed at complete absorption, where s = 1 and F = 1. The sheet emits −sF/2 = −1/2 to each side. On the right this adds to the incident wave and leaves 1/2 travelling to the mirror, which returns +1/2 to the sheet. On the left the returning +1/2 meets the sheet's own −1/2, and nothing goes back to the source. The beam from the mirror has amplitude 1/2, not the 1 that the doubling argument took for granted.

Two numerical calculations support the doubled width. In the first, Maxwell's equations were solved for a lossless excitonic slab 0.0001 nm thick. The complex resonance gave a radiative width of 1.5000 meV for the freestanding slab and 3.0043 meV at the antinode. The excess of 0.0043 meV comes from the energy dependence of kd. Near resonance cot kd ≈ −πΔ/(2E0), and putting Δ = −iw/2 into 1 + s + i cot kd = 0 gives

1 − πw/(4E0) = 2g_r/w,   so w ≈ 2g_r [1 + πg_r/(2E0)] = 3.0043 meV.

In the second, an exciton was coupled to 1001 discrete photon modes, 0.3 meV apart and centred on E0, and its decay was followed in time. The widths were 1.505 meV without the mirror nearby and 3.020 meV at the antinode, within the 2% allowed for the finite band of modes.

**The numbers**

The wavelength is 751.4 nm, so the sheet stands 751.4/4 = 187.9 nm from the mirror. With g_n = 3 meV the resonant absorption is

A = 8 × 1.5 × 3 / (3 + 3)² = 36/36 = 1.

The same sheet without the mirror absorbs

A_free = 2 × 1.5 × 3 / (1.5 + 3)² = 9/20.25 = 0.444.

The field at the sheet is 2/(2 + s) = 2/3 of the incident field when freestanding and 2/(1 + s) = 1 at the antinode. The sheet thus halves the field that the bare mirror would give there. The absorption line has a full width g_r + g_n = 4.5 meV without the mirror and 2g_r + g_n = 6 meV with it. The slab calculation, which lets kd vary with energy, gives 6.01 meV for the latter.

The tempting value g_n = 1.5 meV gives

A = 8 × 1.5 × 1.5 / (3 + 1.5)² = 18/20.25 = 0.889,

so 11% of the incident power is reflected. The resonant reflection amplitude,

r = (g_n − 2g_r) / (g_n + 2g_r),

is then −1.5/4.5 = −1/3. For g_n = 6 meV it is +1/3 and the absorption is again 0.889. In general, g_n and 4g_r²/g_n give the same absorption with opposite signs of r.

The two signs belong to two regimes. When g_n is small, the sheet's radiation overwhelms the wave reflected by the bare mirror. For g_n → 0 the field at the sheet vanishes, r → −1, and A ≈ 2g_n/g_r → 0. When g_n is large, the sheet responds weakly, r → +1 as for the bare mirror seen from the antinode, and the absorption falls as 8g_r/g_n. Complete absorption lies where r passes through zero.

**Other distances**

Suppose the sheet really has g_n = 1.5 meV. It can still absorb everything, though not at the antinode. For any distance, the reflection formula gives

A = 4 Re s / |1 + s + i cot kd|²
= 8g_r g_n / |(g_n − 2iΔ)(1 + i cot kd) + 2g_r|².

Take the factor 1 + i cot kd out of the modulus. Its squared modulus is 1/sin² kd, and its inverse is

1/(1 + i cot kd) = (1 − i cot kd) sin² kd = sin² kd − (i/2) sin 2kd.

Therefore

A = 4G g_n / {(G + g_n)² + 4[Δ + (g_r/2) sin 2kd]²},   G = 2g_r sin² kd.

The distance sets the radiative width G and also shifts the resonance. Complete absorption requires g_n = G and Δ = −(g_r/2) sin 2kd. For g_n = g_r the first condition gives sin² kd = 1/2. The nearest solution is kd = π/4, with Δ = −0.75 meV and d = 93.97 nm, and the slab calculation confirms A = 1.00000 there.

Since G cannot exceed 2g_r, a sheet with g_n > 2g_r cannot reach complete absorption at any distance in this model. At a node, sin kd = 0, the field at the sheet vanishes and nothing is absorbed.

**Real monolayers**

The energy and radiative width used here are round values in the rough range of a cold, clean MoSe₂ monolayer. The value g_n = 3 meV was chosen to meet the condition; a very clean sample may lie below it. The following estimates start from A = 1 and change one thing at a time, with rough inputs.

Of the changes tried here, the rise to room temperature has the largest effect. With g_n = 35 meV, a rough value for room temperature, the absorption at the antinode is 8 × 1.5 × 35/38² = 0.29. Weak disorder costs less: a Gaussian spread of exciton energies with standard deviation 1 meV, varying on a scale below the wavelength, lowers the averaged s to 0.774 and the absorption to 4 × 0.774/1.774² = 0.984. This estimate takes the field as uniform along the sheet and so leaves out the near fields between regions of different energy. A mirror of reflectance 0.97 leaves 0.992 for the sheet, provided the reflected field still changes sign exactly. A real metal reflects with a somewhat different phase, which for gold or silver at this wavelength moves the antinode roughly 25 nm closer to the mirror, so the sheet should be moved closer by that amount. With a vacuum gap, leaving it at a quarter wavelength costs only about one percent of the absorption. A spacing error of 10 nm in the vacuum gap gives 0.998, and a sheet 0.65 nm thick with background permittivity 15 gives 0.9985.

Real sheets often rest on a dielectric. In a spacer of refractive index n, the magnetic field behind the sheet is proportional to n cot(nkd), which still vanishes for a quarter-wave spacer. The condition g_n = 2g_r then holds unchanged, provided g_r still means Z0ωM², the width that a freestanding sheet in vacuum would have with the same dipole and energy as the sheet on the dielectric. Screening by the dielectric can change both. For n = 2.1 and the ideal mirror the spacer is 89.5 nm thick. The stack is then less forgiving than a vacuum gap: 10 nm of extra thickness lowers the absorption to 0.967. On a real metal of complex index N, a quarter-wave spacer replaces the term i cot kd by n²/N, so at s = 1 the sheet absorbs 4/|2 + n²/N|². For gold, with N ≈ 0.14 + 4.5i as a rough value, this is only 0.79, and the spacer must be thinned to about 65 nm to recover about 0.98. The next estimate again uses the ideal mirror. Adding a 10 nm cap of the same index, with the spacer held fixed, lowers the absorption to 0.980.

Linear response is a safe assumption at low power. At 1 W/cm² and an assumed exciton lifetime of 100 ps, the density is 3.8 × 10⁸ cm⁻². Excitons of radius 1.5 nm then cover a fraction 2.7 × 10⁻⁵ of the area.

One condition concerns the word absorption. If g_n includes scattering that destroys the phase of the polarization but not the exciton, A = 1 still means that no coherent light is reflected. Some of the energy may then leave later as luminescence, so the heat deposited can be less than the incident energy. The numerical output below lists the main values, with the linewidths under the same names.

Computed results

```
Exciton energy E0 = 1.65 eV
Freestanding radiative linewidth g_r = 1.50 meV
Nonradiative linewidth g_n = 3.00 meV
Vacuum wavelength = 751.4 nm
Quarter-wave distance d = 187.9 nm
Root of squared dipole per area M = 0.0996 e
Sheet admittance s on resonance = 1.0000 (no unit)
Absorption, freestanding = 0.4444
Absorption, antinode = 1.00000
Field at sheet / incident, freestanding = 0.6667
Field at sheet / incident, antinode = 1.0000
Absorption FWHM, freestanding = 4.500 meV
Absorption FWHM, antinode = 6.009 meV
Best g_n by search, freestanding = 1.5000 meV
Maximum absorption, freestanding = 0.50000
Best g_n by search, antinode = 3.0000 meV
Radiative width from Maxwell pole, freestanding = 1.5000 meV
Radiative width from Maxwell pole, antinode = 3.0043 meV
Radiative width from Maxwell pole, d = wavelength/8: 1.4989 meV
Resonance shift from Maxwell pole, d = wavelength/8: -0.7505 meV
Quantum decay width, freestanding = 1.505 meV
Quantum decay width, antinode = 3.020 meV
g_n =  0.75 meV: A = 0.6400, r = -0.6000
g_n =  1.50 meV: A = 0.8889, r = -0.3333
g_n =  3.00 meV: A = 1.0000, r = -0.0000
g_n =  6.00 meV: A = 0.8889, r = +0.3333
g_n = 12.00 meV: A = 0.6400, r = +0.6000
Weak loss g_n = 1.50 meV, d = 93.97 nm, detuning -0.75 meV: A = 1.00000
Largest formula-to-slab difference = 1.4e-07
Neglected effects (rough inputs), sheet absorption at E0:
Mirror reflectance 0.97: A = 0.9924
Spacing error 10 nm: A = 0.9982
Thickness 0.65 nm, background permittivity 15: A = 0.9985
Incidence 10 degrees, s polarized: A = 0.99980
Quarter-wave spacer, index 2.1, thickness 89.5 nm: A = 1.00000
Same spacer with 10 nm cap of that index: A = 0.9803
Gaussian disorder, standard deviation 1.0 meV: s = 0.7737, A = 0.9837
Room-temperature g_n = 35 meV: A = 0.2909
Largest change of A from phase dispersion within 10 meV = 7.1e-04
Intensity 1 W/cm2, lifetime 100 ps: density = 3.78e+08 1/cm2
Filled area fraction, exciton radius 1.5 nm = 2.7e-05
```
